**Direct-impact and defect-stimulated amorphization: numerical tests of the logistic dose response**

The program tests the solution f = 1 − S/(σs + σa e^{SΦ}) of the rate equation df/dΦ = (1 − f)(σa + σs f). Here f is the amorphous fraction, Φ the fluence, σa and σs the direct and stimulated cross-sections, S = σa + σs and r = σs/σa. It asserts that randomly thrown discs reproduce the direct-impact law within sampling noise, and that the closed form agrees with numerical integration of the rate equation, with and without initial damage. Second differences of the numerical solution confirm, for the five ratios tried, that an inflection occurs for r = 1.5 and 8 but not for r = 0, 0.5 and 1. Further assertions cover the position and slope of the inflection, the fluence needed for a given fraction, and the low- and high-fluence limits. A master equation for N coupled cells tests the mean-field step. For σa = 0.2 nm² and r = 8, the output gives a half-fluence of 1.279 × 10¹⁴ cm⁻² and an inflection at 1.155 × 10¹⁴ cm⁻². The exact mean lies below the mean-field value by an amount that falls nearly as 1/N, from 0.0023 at N = 400 to 0.0006 at N = 1600.

## Numerical check

```python
"""Amorphization by direct impact plus defect stimulation.

Result under test: df/dPhi = (1-f)(sa + ss*f), f(0)=0, has the solution
    f = 1 - S/(ss + sa*exp(S*Phi)),  S = sa + ss,
which is exponential for ss = 0 and has an inflection at Phi > 0 only if ss > sa.
f: amorphous fraction; Phi: fluence (nm^-2); sa: direct cross-section (nm^2);
ss: stimulated cross-section (nm^2); r = ss/sa; f0: initial amorphous fraction.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_ivp
from scipy.sparse import diags
from scipy.sparse.linalg import expm_multiply

SA = 0.2
PER_CM2 = 1e14  # one ion per nm^2 expressed in ions per cm^2


def fraction(phi, sa, ss, f0=0.0):
    """Closed-form amorphous fraction."""
    growth = (sa + ss * f0) / (1 - f0) * np.exp((sa + ss) * phi)
    return (growth - sa) / (growth + ss)


def fluence_for(f, sa, ss):
    """Closed-form fluence that reaches fraction f from f0 = 0."""
    return np.log((1 + ss / sa * f) / (1 - f)) / (sa + ss)


def integrate_rate(phi, sa, ss, f0=0.0):
    """Numerical solution of the rate equation on the grid phi."""
    sol = solve_ivp(lambda x, f: (1 - f) * (sa + ss * f), (phi[0], phi[-1]),
                    [f0], t_eval=phi, method="DOP853", rtol=1e-12,
                    atol=1e-14, max_step=phi[-1] / 100)
    return sol.y[0]


def curvature_zeros(phi, f):
    """Fluences at which the second difference of f changes sign."""
    d2 = np.diff(f, 2)
    x = phi[1:-1]
    k = np.where(d2[:-1] * d2[1:] < 0)[0]
    return x[k] - d2[k] * (x[k + 1] - x[k]) / (d2[k + 1] - d2[k]), d2


def cell_moments(n, phi, sa, ss):
    """Mean and variance of f for n mutually coupled cells (master equation)."""
    k = np.arange(n + 1)
    rate = (n - k) * (sa + ss * k / n)
    generator = diags([-rate, rate[:-1]], [0, -1], format="csr")
    start = np.zeros(n + 1)
    start[0] = 1.0
    p = expm_multiply(generator * phi, start)
    assert abs(p.sum() - 1) < 1e-9
    mean = p @ k / n
    return mean, p @ (k / n - mean) ** 2


# Direct impacts: random discs in a periodic square, covered share of points
rng = np.random.default_rng(7)
side, disc_fluence, repeats = 20.0, 3.0, 40
n_ions = int(round(disc_fluence * side**2))
covered = []
for _ in range(repeats):
    ions = rng.uniform(0, side, (n_ions, 2))
    points = rng.uniform(0, side, (1000, 2))
    dx = np.abs(points[:, None, 0] - ions[None, :, 0])
    dy = np.abs(points[:, None, 1] - ions[None, :, 1])
    dist2 = np.minimum(dx, side - dx)**2 + np.minimum(dy, side - dy)**2
    covered.append(np.mean((dist2 < SA / np.pi).any(axis=1)))
disc_mean = np.mean(covered)
disc_err = np.std(covered, ddof=1) / np.sqrt(repeats)
disc_law = 1 - np.exp(-SA * disc_fluence)
assert disc_err < 0.01
assert abs(disc_mean - disc_law) < 5 * disc_err  # sampling noise
print(f"direct cross-section sa = {SA:.1f} nm^2")
print(f"disc test: fluence {disc_fluence:.1f} nm^-2, {n_ions} ions, "
      f"{repeats} repeats")
print(f"  covered {disc_mean:.4f} +- {disc_err:.4f}, "
      f"exponential law {disc_law:.4f}")

# Shape of the curve for several ratios r, from the numerical solution
print("r | half-fluence nm^-2 | f at 1/4 of it | Phi90/Phi10 | inflections")
for r in (0.0, 0.5, 1.0, 1.5, 8.0):
    ss = r * SA
    half = fluence_for(0.5, SA, ss)
    grid = np.linspace(0, 3 * half, 401)
    numeric = integrate_rate(grid, SA, ss)
    assert np.max(np.abs(numeric - fraction(grid, SA, ss))) < 1e-9
    for target in (0.1, 0.5, 0.9):
        area = quad(lambda f: 1 / ((1 - f) * (SA + ss * f)), 0, target)[0]
        assert abs(area - fluence_for(target, SA, ss)) < 1e-8
    zeros, d2 = curvature_zeros(grid, numeric)
    if r <= 1:
        assert np.all(d2 < 0)
    else:
        assert len(zeros) == 1 and d2[0] > 0 > d2[-1]
        assert abs(zeros[0] - np.log(r) / (SA + ss)) < 1e-3
        f_at_zero = np.interp(zeros[0], grid, numeric)
        assert abs(f_at_zero - (1 - 1 / r) / 2) < 1e-3
        top_slope = np.max(np.diff(numeric) / np.diff(grid))
        assert abs(top_slope - (SA + ss)**2 / (4 * ss)) < 1e-4
    sharp = fluence_for(0.9, SA, ss) / fluence_for(0.1, SA, ss)
    print(f"{r:.1f} | {half:.3f} | {fraction(half / 4, SA, ss):.4f} | "
          f"{sharp:.2f} | {len(zeros)}")
    if r > 1:
        print(f"  inflection: Phi = {np.log(r) / (SA + ss):.3f} nm^-2, "
              f"f = {(1 - 1 / r) / 2:.4f}")

# Detailed case r = 8
R8 = 8.0
SS = R8 * SA
S = SA + SS
half = fluence_for(0.5, SA, SS)
print(f"case r = {R8:.0f}: ss = {SS:.1f} nm^2, S = {S:.1f} nm^2")
print(f"  half-fluence {half:.3f} nm^-2 = {half * PER_CM2:.3e} cm^-2")
print(f"  inflection fluence {np.log(R8) / S:.3f} nm^-2 = "
      f"{np.log(R8) / S * PER_CM2:.3e} cm^-2")
print(f"  slope at zero fluence {SA:.3f} nm^2, "
      f"greatest slope {S**2 / (4 * SS):.3f} nm^2")
for target in (0.1, 0.9):
    print(f"  fluence for f = {target:.1f}: "
          f"{fluence_for(target, SA, SS):.3f} nm^-2")

# Low fluence: derivatives of the closed form at zero
x, a, s = sp.symbols("x a s", positive=True)
closed = 1 - (a + s) / (s + a * sp.exp((a + s) * x))
assert sp.simplify(closed.subs(x, 0)) == 0
assert sp.simplify(sp.diff(closed, x).subs(x, 0) - a) == 0
assert sp.simplify(sp.diff(closed, x, 2).subs(x, 0) - a * (s - a)) == 0
low = 0.1
print(f"  at {low:.1f} nm^-2: f = {fraction(low, SA, SS):.5f}, "
      f"linear {SA * low:.5f}, "
      f"quadratic {SA * low + SA * (SS - SA) * low**2 / 2:.5f}")

# High fluence: integrate w = ln(1-f) so that the tail keeps its precision
late = 10.0
tail = solve_ivp(lambda p, w: -(S - SS * np.exp(w)), (0, late), [0.0],
                 method="DOP853", rtol=1e-12, atol=1e-13).y[0, -1]
assert abs(tail - (np.log(1 + R8) - S * late)) < 1e-6
mid = 3.0
print(f"  at {mid:.1f} nm^-2: 1-f = {1 - fraction(mid, SA, SS):.5f}, "
      f"tail law {(1 + R8) * np.exp(-S * mid):.5f}")

# Initial damage: the inflection survives only below the inflection fraction
grid = np.linspace(0, 3 * half, 401)
for f0 in (0.2, 0.6):
    numeric = integrate_rate(grid, SA, SS, f0)
    assert np.max(np.abs(numeric - fraction(grid, SA, SS, f0))) < 1e-9
    zeros, d2 = curvature_zeros(grid, numeric)
    shifted = np.log(SS * (1 - f0) / (SA + SS * f0)) / S
    if f0 < (1 - 1 / R8) / 2:
        assert len(zeros) == 1 and abs(zeros[0] - shifted) < 1e-3
        print(f"  f0 = {f0:.1f}: inflection at {shifted:.3f} nm^-2")
    else:
        assert np.all(d2 < 0) and shifted < 0
        print(f"  f0 = {f0:.1f}: no inflection at positive fluence")

# Mean-field closure against the exact master equation
step = 1e-3
mean, var = cell_moments(20, half, SA, SS)
slope = (cell_moments(20, half + step, SA, SS)[0]
         - cell_moments(20, half - step, SA, SS)[0]) / (2 * step)
assert abs(slope - ((1 - mean) * (SA + SS * mean) - SS * var)) < 1e-6
assert abs(cell_moments(5, 3.0, SA, 0.0)[0] - (1 - np.exp(-SA * 3.0))) < 1e-9
print("N coupled cells at the half-fluence, r = 8 (mean field 0.5):")
gaps = []
for n in (20, 100, 400, 1600):
    mean, var = cell_moments(n, half, SA, SS)
    gaps.append(fraction(half, SA, SS) - mean)
    print(f"  N = {n}: mean f = {mean:.5f}, shortfall {gaps[-1]:.5f}, "
          f"std {np.sqrt(var):.4f}")
assert min(gaps) > 0
assert 3.7 < gaps[2] / gaps[3] < 4.3  # 1/N law, next order is 1/N^2
print(f"  shortfall ratio N=400 to N=1600: {gaps[2] / gaps[3]:.3f}")

print("OK")
```

Output:

```
direct cross-section sa = 0.2 nm^2
disc test: fluence 3.0 nm^-2, 1200 ions, 40 repeats
  covered 0.4518 +- 0.0021, exponential law 0.4512
r | half-fluence nm^-2 | f at 1/4 of it | Phi90/Phi10 | inflections
0.0 | 3.466 | 0.1591 | 21.85 | 0
0.5 | 3.054 | 0.1465 | 17.35 | 0
1.0 | 2.747 | 0.1365 | 14.67 | 0
1.5 | 2.506 | 0.1282 | 12.88 | 1
  inflection: Phi = 0.811 nm^-2, f = 0.1667
8.0 | 1.279 | 0.0796 | 6.36 | 1
  inflection: Phi = 1.155 nm^-2, f = 0.4375
case r = 8: ss = 1.6 nm^2, S = 1.8 nm^2
  half-fluence 1.279 nm^-2 = 1.279e+14 cm^-2
  inflection fluence 1.155 nm^-2 = 1.155e+14 cm^-2
  slope at zero fluence 0.200 nm^2, greatest slope 0.506 nm^2
  fluence for f = 0.1: 0.385 nm^-2
  fluence for f = 0.9: 2.448 nm^-2
  at 0.1 nm^-2: f = 0.02144, linear 0.02000, quadratic 0.02140
  at 3.0 nm^-2: 1-f = 0.03923, tail law 0.04065
  f0 = 0.2: inflection at 0.500 nm^-2
  f0 = 0.6: no inflection at positive fluence
N coupled cells at the half-fluence, r = 8 (mean field 0.5):
  N = 20: mean f = 0.45896, shortfall 0.04104, std 0.1973
  N = 100: mean f = 0.49096, shortfall 0.00904, std 0.0931
  N = 400: mean f = 0.49770, shortfall 0.00230, std 0.0470
  N = 1600: mean f = 0.49942, shortfall 0.00058, std 0.0235
  shortfall ratio N=400 to N=1600: 3.981
OK
```
